Dear colleague,

Your tungsten plate has the thermoelastic relaxation strength

Δ_p = (Eα²T/C)(1 + ν)/(1 − ν)

if it bends as a cylinder, with no curvature across its width. A narrow beam has Δ_b = Eα²T/C. Here I drop the condition of zero transverse curvature for a plate supported at two opposite ends and free at the other two sides. The first correction multiplies Δ_p by

1 − 2√2 ν tanh(qb/√2)/(qb), q = π/L,

where L is the length between the supports and b the width. For L = 200 µm and b = 600 µm this is a reduction of 8.44 percent. Solving the same plate equations to all orders in ν gives 9.99 percent.

Premises and conventions

The plate is flat, isotropic and thin, with thickness h much smaller than L and b. It lies in the xy plane, with z measured from the mid-plane. E is Young's modulus, ν Poisson's ratio, α the linear expansion coefficient, C the heat capacity per volume, T the mean temperature, χ the thermal diffusivity and ρ the density. The deflection is w(x,y) cos ωt, and subscripts on w denote derivatives. The faces z = ±h/2 are stress-free and pass no heat, and heat flows through the thickness alone. I keep the leading order in the thermoelastic coupling. The loss 1/Q is the energy lost per cycle divided by 2π times the peak stored energy.

The ends x = 0 and x = L are simply supported: deflection and bending moment vanish there. The sides y = ±b/2 are free.

Where the assumption enters

The in-plane strains are −z w_xx and −z w_yy. With σ_zz = 0, a temperature change θ adds the stress −Eαθ/(1 − ν) to both σ_xx and σ_yy. The heat equation contains the same coefficient:

∂θ/∂t = χ ∂²θ/∂z² + [EαT/((1 − ν)C)] z ∂(∇²w cos ωt)/∂t.

The source depends on position in the plane through ∇²w = w_xx + w_yy alone. Writing θ as the real part of [EαT/((1 − ν)C)] ∇²w f(z) exp(iωt) leaves

iωf = χf″ + iωz, f′(±h/2) = 0,

with the solution

f = z − sinh(mz)/[m cosh(mh/2)], m = (1 + i)√(ω/(2χ)).

The work done against the thermal stress in one cycle, per area, is

π (Eα)²T/[(1 − ν)²C] · (∇²w)² · (h³/12) F.

Here F = (12/h³) ∫ z Im f dz over the thickness. With ξ = h√(ω/(2χ)),

F = (6/ξ²)[1 − (1/ξ)(sinh ξ + sin ξ)/(cosh ξ + cos ξ)].

The peak stored energy is (D/2) times the integral over the plate of

(∇²w)² − 2(1 − ν)(w_xx w_yy − w_xy²), D = Eh³/[12(1 − ν²)].

Dividing the loss by 2π times this energy gives

1/Q = Δ_p F R,

R = ∫∫(∇²w)² dx dy / ∫∫[(∇²w)² − 2(1 − ν)(w_xx w_yy − w_xy²)] dx dy.

This is where the assumption enters. If w depends on x alone, the second term in the denominator vanishes and R = 1. The factor Δ_p then stands alone in front of F, and F is the same function of frequency and thickness as for a beam.

A free side contradicts the assumption. Zero bending moment at y = ±b/2 requires w_yy = −ν w_xx, while a cylinder has w_yy = 0.

In a narrow beam the relation w_yy = −ν w_xx holds across the whole width, and w_xy tends to zero with qb. Then ∇²w = (1 − ν)w_xx, the energy bracket becomes (1 − ν²)w_xx², and R = (1 − ν)/(1 + ν). The product Δ_p R is Δ_b. The two familiar strengths are therefore two values of one ratio R.

The mode with free sides

Put w = W(y) sin qx, which satisfies the conditions at both ends. The plate equation D∇⁴w = ρhω²w becomes

(d²/dy² − q²)² W = k⁴W, k⁴ = ρhω²/D.

I follow the mode that is even in y and becomes W = constant as ν → 0. It has the form

W = A cosh(py) + B cosh(ry), p² = q² − k², r² = q² + k².

Since p² − q² = −k² and r² − q² = k²,

∇²w = −k²[A cosh(py) − B cosh(ry)] sin qx.

The denominator of R also simplifies. In a normal mode the peak strain energy equals the peak kinetic energy, because neither the supported ends nor the free sides do work. The denominator is therefore k⁴∫∫w² dx dy, and

R = ∫[A cosh(py) − B cosh(ry)]² dy / ∫[A cosh(py) + B cosh(ry)]² dy,

with both integrals taken from −b/2 to b/2. The change of sign between numerator and denominator carries the whole correction.

The free sides impose zero moment and zero effective shear force:

W″ − νq²W = 0,
W‴ − (2 − ν)q²W′ = 0.

Let s = p/q and σ = r/q = √(2 − s²). The moment condition fixes the ratio of the two parts of W at the side:

g = B cosh(rb/2)/[A cosh(pb/2)] = (ν − s²)/(2 − s² − ν).

The shear condition then fixes s:

s tanh(s qb/2)(2 − s² − ν)² = σ tanh(σ qb/2)(ν − s²)².

The first correction

Expand in ν at fixed qb. For small s the left side of the last equation is 2qb s², and the right side is √2 ν² tanh(qb/√2). Hence

s² = ν² tanh(qb/√2)/(√2 qb)

to leading order. Since s² is of second order in ν, the changes in k² and in cosh(py) are also of second order. To first order r = √2 q and g = ν/2, so

W = A[1 + (ν/2) cosh(√2 qy)/cosh(qb/√2)].

The added term is largest at the sides. For qb much larger than 1 it decays inward over the length 1/(√2 q). At the side it gives W″ = νq²W to first order, which is the transverse curvature that the moment condition demands.

Inserting W into R gives 1 minus four times the average of the added term over the width. The average of cosh(√2 qy) is √2 sinh(qb/√2)/(qb), so

R = 1 − 2√2 ν tanh(qb/√2)/(qb) + O(ν²).

For qb → 0 this becomes 1 − 2ν, the first-order expansion of the beam value (1 − ν)/(1 + ν). For qb much larger than 1 the hyperbolic tangent tends to 1, and the reduction becomes 2√2 ν/(qb), that is, a contribution from two edge strips divided by the width.

The stored energy per ∫∫w² is proportional to k⁴ and has no first-order change. The first-order loss of R therefore comes from the heat source: near the sides w_yy has the opposite sign to w_xx and reduces ∇²w. The frequency is ω = (1 − s²)q²√(D/(ρh)), so F also has no first-order change at fixed L and h.

Size in the tungsten plate

I take the compiled elastic constants of bcc tungsten at room temperature listed by D. N. Blaschke: C11 = 522.39 GPa, C12 = 204.37 GPa and C44 = 160.58 GPa. An isotropic solid has C44 = (C11 − C12)/2, and the listed C44 exceeds this by 0.99 percent. The isotropic model built from C11 and C12 has

ν = C12/(C11 + C12) = 0.281,
E = (C11 − C12)(C11 + 2C12)/(C11 + C12) = 407 GPa.

With your plate's thickness of 2 µm, the edge decay length 1/(√2 q) is 45.0 µm, more than ten times the thickness. The width gives qb = 9.42.

The first correction lowers the relaxation strength by 8.44 percent. The root of the shear condition is s = 0.0899, and the integrals for R then give a reduction of 9.99 percent. The difference between these figures comes from the higher orders in ν. The full result lowers the ratio of plate strength to beam strength from 1.78 to 1.60.

These ratios contain neither α, T nor C. For the strengths themselves I use α = 4.5 ppm/K at 293 K, the compiled value from Kaye and Laby Online (NPL), and an assumed heat capacity C = 2.5 × 10⁶ J/(m³ K). The model then gives

Δ_b = 9.67 × 10⁻⁴,
Δ_p = 0.00172,
Δ_p R = 0.00155.

What happens as the plate is widened

At fixed length, the same equations give these reductions of the relaxation strength below Δ_p:

b = L: first correction 24.7 percent, full solution 24.2 percent.
b = 10L: first correction 2.53 percent, full solution 4.17 percent.

The first correction tends to zero as b grows, but the full reduction does not. The expansion took cosh(py) as uniform across the width, which requires (pb/2)² to be small. For qb much larger than 1, the leading-order s² gives

(pb/2)² = ν²qb/(4√2).

This grows with b, so the expansion needs ν²qb/(4√2) much smaller than 1.

If b → ∞ is taken first, both hyperbolic tangents in the shear condition become 1. For small ν its root is then s = √2 ν²/4. At a distance η from a side, W is proportional to exp(−pη) + g exp(−rη), so the mode is concentrated near the two sides. The ratio becomes

R = (S − P)/(S + P), S = 1/(2p) + g²/(2r), P = 2g/(p + r).

With g = ν/2 and r = √2 q at leading order, P = ν/(√2 q) and S = 1/(2p). This gives

1 − R = 2P/S = ν³.

With the tungsten value of ν, the root of the full condition gives a remaining reduction of 3.31 percent. For this mode, widening the plate at fixed length therefore does not bring the relaxation strength to Δ_p: the mode moves toward the sides, where the transverse curvature is not suppressed.